# Mutual phase locking of two dipole-coupled spin-torque oscillators: a program that tests the result

```python
"""Mutual locking of two dipole-coupled spin-torque oscillators.

Result under test: two easy-plane macrospins driven by perpendicularly
polarized currents obey  delta' = D_omega - K sin(delta),  K = kappa/alpha,
so they lock for |D_omega| <= K at delta = arcsin(D_omega/K).

m      unit magnetization, u = m_z, phi = azimuth, delta = phi_1 - phi_2
alpha  Gilbert damping;  sigma  spin torque;  free frequency = sigma/alpha
b_d    easy-plane field;  kappa  dipole field of the neighbour
Fields and torques are multiplied by the gyromagnetic ratio: rad/ns.
Arrays of spins have the shape (component, oscillator, independent pair).
"""
import numpy as np
from scipy import constants as const
from scipy.special import i0, i1

# ---------------- inputs (round model parameters) ----------------
radius, thickness, spacing = 100.0, 5.0, 400.0      # nm
mu0_M, plane_field = 1.0, 0.9                       # T
alpha, polarization = 0.03, 0.3
frequency, temperature = 3.0, 300.0                 # GHz, K
asymmetry = 0.5     # torque ~ 1/(1 + asymmetry*u), used only for sizing

# ---------------- derived quantities ----------------
gamma_si = const.physical_constants['electron gyromag. ratio'][0]
gamma = gamma_si * 1e-9                             # rad/(ns T)
volume = np.pi * radius**2 * thickness              # nm^3
moment = mu0_M / const.mu_0 * volume * 1e-27        # A m^2
omega = 2 * np.pi * frequency
b_d = gamma * plane_field
dipole_field = mu0_M * volume / (4 * np.pi * spacing**3)   # T
kappa = gamma * dipole_field
K = kappa / alpha
u0 = -omega / b_d
s_squared = 1 - u0**2
relaxation = alpha * b_d * s_squared / (1 + alpha**2)
current = (alpha * omega * 1e9 * 2 * const.e * moment
           / (gamma_si * const.hbar * polarization))       # A
thermal_rate = gamma_si * const.k * temperature / moment * 1e-9
diffusion = thermal_rate / (alpha * s_squared)
well = kappa * s_squared / (2 * thermal_rate)
dt = 1 / (40 * frequency)                           # ns


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def total_field(m, coupling, sigma, static_y=0.0, lam=0.0):
    """Anisotropy, dipole and static fields plus spin torque as a field."""
    p = m[:, ::-1]
    cycle_u = -sigma / (alpha * b_d)
    torque = sigma * (1 + lam * cycle_u) / (1 + lam * m[2])
    return np.array([2 * coupling * p[0] - torque * m[1],
                     -coupling * p[1] + torque * m[0] + static_y,
                     -b_d * m[2] - coupling * p[2]])


def velocity(m, b):
    c = cross(m, b)
    return -(c + alpha * cross(m, c)) / (1 + alpha**2)


def spins(u, phi):
    u, phi = np.broadcast_arrays(np.asarray(u, float), phi)
    s = np.sqrt(1 - u**2)
    return np.array([s * np.cos(phi), s * np.sin(phi), u])


def evolve(m, duration, coupling, sigma, static_y=0.0, lam=0.0,
           noise_rate=0.0, rng=None):
    """Return times, unwrapped phase differences, and u of oscillator 1."""
    steps = int(round(duration / dt))
    deltas = np.empty((steps, m.shape[2]))
    heights = np.empty_like(deltas)

    def rate(state, noise=0.0):
        b = total_field(state, coupling, sigma, static_y, lam)
        return velocity(state, b + noise)

    for k in range(steps):
        if noise_rate > 0:      # Heun scheme, Stratonovich noise
            noise = (np.sqrt(2 * alpha * noise_rate / dt)
                     * rng.standard_normal(m.shape))
            k1 = rate(m, noise)
            k2 = rate(m + dt * k1, noise)
            m = m + dt * (k1 + k2) / 2
        else:                   # fourth-order Runge-Kutta
            k1 = rate(m)
            k2 = rate(m + dt * k1 / 2)
            k3 = rate(m + dt * k2 / 2)
            k4 = rate(m + dt * k3)
            m = m + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        m = m / np.sqrt((m**2).sum(axis=0))
        z = m[0] + 1j * m[1]
        deltas[k] = np.angle(z[0] * np.conj(z[1]))
        heights[k] = m[2, 0]
    times = dt * np.arange(1, steps + 1)
    return times, np.unwrap(deltas, axis=0), heights


def dipole_energy(u1, phi1, u2, phi2):
    a, b = spins(u1, phi1), spins(u2, phi2)
    return -kappa * (3 * a[0] * b[0] - (a * b).sum(axis=0))


def torque_on_first(u1, phi1, u2, phi2, h=1e-4):
    return (dipole_energy(u1, phi1 + h, u2, phi2)
            - dipole_energy(u1, phi1 - h, u2, phi2)) / (2 * h)


# ---- test: projected equations and exact phase identity, random states ----
rng = np.random.default_rng(7)
u_rand = rng.uniform(-0.8, 0.8, (2, 50))
phi_rand = rng.uniform(0, 2 * np.pi, (2, 50))
m_rand = spins(u_rand, phi_rand)
sigma_rand = alpha * omega * rng.uniform(0.5, 1.5, (2, 50))
b_rand = total_field(m_rand, kappa, sigma_rand)
v_rand = velocity(m_rand, b_rand)
gilbert = -cross(m_rand, b_rand) + alpha * cross(m_rand, v_rand)
assert np.allclose(v_rand, gilbert, rtol=1e-9, atol=1e-9)
u_dot = v_rand[2, 0]
s2 = 1 - u_rand[0]**2
phi_dot = (m_rand[0, 0] * v_rand[1, 0] - m_rand[1, 0] * v_rand[0, 0]) / s2
w_phi = torque_on_first(u_rand[0], phi_rand[0], u_rand[1], phi_rand[1])
h = 1e-4
w_u = b_d * u_rand[0] + (
    dipole_energy(u_rand[0] + h, phi_rand[0], u_rand[1], phi_rand[1])
    - dipole_energy(u_rand[0] - h, phi_rand[0], u_rand[1], phi_rand[1])
) / (2 * h)
assert np.allclose(phi_dot, -w_u - alpha * u_dot / s2, atol=1e-5)
assert np.allclose(u_dot, w_phi + s2 * (alpha * phi_dot - sigma_rand[0]),
                   atol=1e-5)
assert np.allclose(phi_dot - u_dot / (alpha * s2),
                   sigma_rand[0] / alpha - w_phi / (alpha * s2), atol=1e-5)

# ---- test: average of the dipole torque over the common phase ----
common = 2 * np.pi * np.arange(64) / 64
for gap in (0.4, 1.3, -2.0):
    mean_torque = torque_on_first(0.3, common + gap, -0.5, common).mean()
    derived = kappa / 2 * np.sqrt((1 - 0.09) * (1 - 0.25)) * np.sin(gap)
    assert abs(mean_torque - derived) < 1e-6 * kappa

# ---- test: relaxation rate and asymptotic phase of free oscillators ----
start_u = np.array([[u0 + 0.2, u0 + 0.001], [u0 - 0.1, u0]])
free_sigma = np.full((2, 2), alpha * omega)
_, free_delta, free_u = evolve(spins(start_u, 0.0), 6.0, 0.0, free_sigma)
decay = np.log((free_u[12, 1] - u0) / (free_u[60, 1] - u0)) / (48 * dt)
assert abs(decay / relaxation - 1) < 0.01
phase_derived = -(np.arctanh(start_u[0, 0])
                  - np.arctanh(start_u[1, 0])) / alpha
phase_found = free_delta[-1, 0]
phase_error = np.angle(np.exp(1j * (phase_found - phase_derived)))
assert abs(phase_error) < 0.01
assert abs(phase_found - phase_derived) < 0.01

# ---- test: locking and beating of the full coupled vector equations ----
ratios = np.array([0, .25, .5, .75, .9, .97, 1.03, 1.1, 1.3, 1.6,
                   -.5, .5, .5])
n_plain = 11                     # the last two columns size neglected effects
sigma = alpha * np.array([omega + ratios * K / 2, omega - ratios * K / 2])
oersted = const.mu_0 * current / (2 * np.pi * spacing * 1e-9)      # T
static = np.zeros((2, ratios.size))
static[:, 11] = gamma * oersted * np.array([-1, 1])
lam = np.zeros(ratios.size)
lam[12] = asymmetry
times, delta, _ = evolve(spins(-sigma / (alpha * b_d), 0.0), 85.0, kappa,
                         sigma, static, lam)
late = times > 65
settled = delta[late].mean(axis=0)
per_period = 40
drift = (delta[-per_period:].mean(axis=0)
         - delta[times > 25][:per_period].mean(axis=0))
beats = {}
for j in range(n_plain):
    if abs(ratios[j]) < 1:
        assert abs(drift[j]) < 0.3, ratios[j]
        if abs(ratios[j]) <= 0.9:
            assert abs(settled[j] - np.arcsin(ratios[j])) < 0.03, ratios[j]
    else:
        assert drift[j] > np.pi, ratios[j]
    if ratios[j] > 1.2:
        # complete phase slips only; inertia gives an error ~ (K/Gamma)^2
        levels = 2 * np.pi * np.arange(1, int(delta[-1, j] // (2*np.pi)) + 1)
        hits = [times[np.argmax(delta[:, j] > level)] for level in levels]
        found = 2 * np.pi * (len(hits) - 1) / (hits[-1] - hits[0])
        derived = K * np.sqrt(ratios[j]**2 - 1)
        beats[ratios[j]] = (found, derived)
        assert abs(found / derived - 1) < 0.05, (found, derived)

# ---- test: thermal phase distribution and free phase diffusion ----
half = 800
pair_coupling = np.r_[np.full(half, kappa), np.zeros(half)]
hot_sigma = np.full((2, 2 * half), alpha * omega)
hot_time, hot_delta, _ = evolve(spins(np.full((2, 2 * half), u0), 0.0), 30.0,
                                pair_coupling, hot_sigma,
                                noise_rate=thermal_rate, rng=rng)
after = hot_time > 8
order_found = np.cos(hot_delta[after][:, :half]).mean()
order_derived = i1(well) / i0(well)
assert abs(order_found - order_derived) < 0.02
spread = hot_delta[-1, half:] - hot_delta[after][0, half:]
window = hot_time[-1] - hot_time[after][0]
diffusion_found = spread.var() / (4 * window)
assert abs(diffusion_found / diffusion - 1) < 0.2    # 800 samples: 5 % s.d.
slipped = int((np.round(hot_delta[-1, :half] / (2 * np.pi)) != 0).sum())

# ---- finite discs: average of (spacing/r)^3 over both disc areas ----
nodes, weights = np.polynomial.legendre.leggauss(8)
r = radius * np.sqrt((nodes + 1) / 2)
angle = 2 * np.pi * np.arange(16) / 16
points = (r[:, None] * np.exp(1j * angle)).ravel()
area = np.repeat(weights / 2, 16) / 16
distance = np.abs(spacing + points[:, None] - points[None, :])
size_factor = area @ (spacing / distance)**3 @ area
assert abs(size_factor - 1 - 9 / 4 * (radius / spacing)**2) < 0.04

# ---------------- printed numbers ----------------
mhz = 1e3 / (2 * np.pi)
width_ev = const.hbar * 2 * K * 1e9 / const.e
coupling_ev = kappa * moment / gamma / const.e
print(f"disc radius, thickness, spacing: {radius:.0f}, {thickness:.0f}, "
      f"{spacing:.0f} nm")
print(f"mu0*M, easy-plane field: {mu0_M:.2f}, {plane_field:.2f} T")
print(f"damping, spin polarization: {alpha:.3f}, {polarization:.2f}")
print(f"free frequency: {frequency:.2f} GHz; temperature {temperature:.0f} K")
print(f"u on the cycle: {u0:.4f}; s squared: {s_squared:.4f}")
print(f"current per disc: {current*1e3:.3f} mA")
print(f"current density: {current/(np.pi*radius**2*1e-14):.3e} A/cm2")
print(f"dipole field of neighbour: {dipole_field*1e3:.4f} mT")
print(f"kappa: {kappa:.5f} rad/ns; K = kappa/alpha: {K:.4f} rad/ns")
print(f"kappa/(2 pi): {kappa*mhz:.3f} MHz")
print(f"largest locked detuning K/(2 pi): {K*mhz:.1f} MHz")
print(f"full locking width: {2*K*mhz:.1f} MHz = {width_ev*1e6:.3f} ueV")
print(f"largest current difference: {current*K/omega*1e3:.3f} mA")
print(f"relaxation rate, formula: {relaxation:.4f} rad/ns")
print(f"relaxation rate, simulated: {decay:.4f} rad/ns")
print(f"K/Gamma: {K/relaxation:.3f}; kappa/omega: {kappa/omega:.5f}")
print(f"free phase offset, formula: {phase_derived:.4f} rad")
print(f"free phase offset, simulated: {phase_found:.4f} rad")
print("detuning/K, simulated phase, arcsin formula (deg):")
for j in range(n_plain):
    if abs(ratios[j]) < 1:
        print(f"  {ratios[j]:5.2f} {np.degrees(settled[j]):8.2f} "
              f"{np.degrees(np.arcsin(ratios[j])):8.2f}")
print("detuning/K, phase drift from 25 to 85 ns (rad):")
for j in range(n_plain):
    if abs(ratios[j]) > 0.95:
        print(f"  {ratios[j]:5.2f} {drift[j]:8.3f}")
print("detuning/K, beat simulated, beat formula (MHz):")
for ratio, (found, derived) in beats.items():
    print(f"  {ratio:5.2f} {found*mhz:8.1f} {derived*mhz:8.1f}")
print(f"dipole energy scale kappa*moment/gamma: {coupling_ev*1e3:.2f} meV")
print(f"thermal energy: {const.k*temperature/const.e*1e3:.2f} meV")
print(f"x = averaged coupling / thermal energy: {well:.3f}")
print(f"mean cos(delta), formula: {order_derived:.4f}")
print(f"mean cos(delta), simulated: {order_found:.4f}")
print(f"free phase diffusion D, formula: {diffusion:.4f} rad2/ns")
print(f"free phase diffusion D, simulated: {diffusion_found:.4f} rad2/ns")
print(f"free linewidth D/pi: {diffusion/np.pi*1e3:.1f} MHz")
print(f"pairs slipped after {hot_time[-1]:.0f} ns: {slipped} of {half}")
print(f"finite-disc factor on kappa: {size_factor:.4f}")
print(f"full width with that factor: {2*K*size_factor*mhz:.1f} MHz")
print(f"Oersted field of neighbour: {oersted*1e3:.3f} mT")
print(f"phase at 0.5 K with it: {np.degrees(settled[11]):.2f} deg, "
      f"drift {drift[11]:.3f} rad")
print(f"phase at 0.5 K, torque asymmetry {asymmetry:.1f}: "
      f"{np.degrees(settled[12]):.2f} deg")
print("tests ok")
```

It prints:

```
disc radius, thickness, spacing: 100, 5, 400 nm
mu0*M, easy-plane field: 1.00, 0.90 T
damping, spin polarization: 0.030, 0.30
free frequency: 3.00 GHz; temperature 300 K
u on the cycle: -0.1189; s squared: 0.9859
current per disc: 4.066 mA
current density: 1.294e+07 A/cm2
dipole field of neighbour: 0.1953 mT
kappa: 0.03439 rad/ns; K = kappa/alpha: 1.1464 rad/ns
kappa/(2 pi): 5.474 MHz
largest locked detuning K/(2 pi): 182.5 MHz
full locking width: 364.9 MHz = 1.509 ueV
largest current difference: 0.247 mA
relaxation rate, formula: 4.6828 rad/ns
relaxation rate, simulated: 4.6903 rad/ns
K/Gamma: 0.245; kappa/omega: 0.00182
free phase offset, formula: -10.1260 rad
free phase offset, simulated: -10.1263 rad
detuning/K, simulated phase, arcsin formula (deg):
   0.00    -0.00     0.00
   0.25    14.48    14.48
   0.50    30.00    30.00
   0.75    48.59    48.59
   0.90    64.16    64.16
   0.97    75.93    75.93
  -0.50   -30.00   -30.00
detuning/K, phase drift from 25 to 85 ns (rad):
   0.97    0.000
   1.03   13.730
   1.10   31.627
   1.30   59.235
   1.60   87.654
detuning/K, beat simulated, beat formula (MHz):
   1.30    155.6    151.6
   1.60    234.2    227.9
dipole energy scale kappa*moment/gamma: 152.38 meV
thermal energy: 25.85 meV
x = averaged coupling / thermal energy: 2.905
mean cos(delta), formula: 0.8027
mean cos(delta), simulated: 0.8105
free phase diffusion D, formula: 0.1973 rad2/ns
free phase diffusion D, simulated: 0.1946 rad2/ns
free linewidth D/pi: 62.8 MHz
pairs slipped after 30 ns: 14 of 800
finite-disc factor on kappa: 1.1686
full width with that factor: 426.4 MHz
Oersted field of neighbour: 2.033 mT
phase at 0.5 K with it: 31.41 deg, drift 0.000 rad
phase at 0.5 K, torque asymmetry 0.5: 27.93 deg
tests ok
```
